# Complementary-Error-Function Supplement to Explicit Subbands in an Inversion Layer: a numerical check

```python
# Result under test: nondegenerate semiclassical electrons whose confinement
# energy Ez = Ec(z) + hbar^2 kz^2/(2 mz) exceeds Ecut have the density
#   n(z) = Nc exp((EF-Ec)/kT) erfc(sqrt(u)),  u = max(0,(Ecut-Ec)/kT).
# Ec: local band edge, EF: Fermi level, Nc: effective density of states,
# mz: confinement mass, md: in-plane density-of-states mass, g: valley count.
# Internal units: eV and nm. Surface band edge = 0. Field force F in eV/nm.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import erfc, erfcx, gammaincc, gamma, ai_zeros, airy

H = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m0), eV nm^2
KB = sc.k / sc.e
T = 300.0
KT = KB * T
F = 0.005                                       # eV/nm, i.e. 0.05 MV/cm
EF = -0.18
NEXP = 3                                        # explicit subbands per ladder
NA = 1.1e16                                     # acceptors, cm^-3
EPS = 11.7 * sc.epsilon_0
LADDERS = {"D2": dict(g=2, mx=0.19, my=0.19, mz=0.916),
           "D4": dict(g=4, mx=0.19, my=0.916, mz=0.19)}
for lad in LADDERS.values():
    lad["md"] = np.sqrt(lad["mx"] * lad["my"])


def integral(f, a, b):
    return quad(f, a, b, epsabs=0, epsrel=1e-9, limit=300)[0]


def eff_dos(lad, kt):
    return 2 * lad["g"] * (kt / (4 * np.pi * H))**1.5 * lad["md"] * np.sqrt(lad["mz"])


def tail_density(ec, ecut, ef, kt, nc):
    # scaled complementary error function avoids overflow times underflow
    u = np.maximum((ecut - ec) / kt, 0.0)
    return nc * np.exp((ef - np.maximum(ec, ecut)) / kt) * erfcx(np.sqrt(u))


def total_cut_density(ec, ecut, ef, kt, nc):
    u = np.maximum((ecut - ec) / kt, 0.0)
    return nc * np.exp((ef - ec) / kt) * gammaincc(1.5, u)


def classical_sheet(lad, ecut, kt, density=tail_density):
    nc = eff_dos(lad, kt)
    zt = ecut / F
    f = lambda z: density(F * z, ecut, EF, kt, nc)
    inner = integral(f, 0, zt) if zt > 0 else 0.0
    return inner + integral(f, zt, zt + 40 * kt / F)


def subband_sheet(levels, lad, kt):
    dos = lad["g"] * lad["md"] / (2 * np.pi * H)
    return dos * kt * np.log1p(np.exp((EF - levels) / kt))


print(f"temperature {T:.0f} K, kT = {KT*1e3:.3f} meV")
print(f"surface field = {F*10:.3f} MV/cm, EF - surface band edge = {EF:.2f} eV")
print(f"explicit subbands per ladder = {NEXP}")
for name, lad in LADDERS.items():
    print(f"{name}: g = {lad['g']}, mz = {lad['mz']:.3f} m0, md = {lad['md']:.4f} m0, "
          f"Nc = {eff_dos(lad, KT)*1e21:.4e} cm^-3")

# --- Direct three-dimensional k-space integral with anisotropic masses
lad = LADDERS["D4"]
ec0, ef0 = 0.02, -0.05
nodes, weights = np.polynomial.legendre.leggauss(80)
for ecut0 in (0.01, 0.03, 0.10):
    sig = {a: np.sqrt(lad[a] * KT / (2 * H)) for a in ("mx", "my", "mz")}
    kx = np.linspace(-8, 8, 65) * sig["mx"]
    ky = np.linspace(-8, 8, 65) * sig["my"]
    kc = np.sqrt(max(ecut0 - ec0, 0) * lad["mz"] / H)
    kz = kc + 5 * sig["mz"] * (nodes + 1)
    wz = 5 * sig["mz"] * weights
    X, Y, Z = np.meshgrid(kx, ky, kz, indexing="ij")
    energy = ec0 + H * (X**2 / lad["mx"] + Y**2 / lad["my"] + Z**2 / lad["mz"])
    occ = np.exp((ef0 - energy) / KT)
    direct = 2 * lad["g"] / (2 * np.pi)**3 * 2 * np.sum(occ * wz)
    direct *= (kx[1] - kx[0]) * (ky[1] - ky[0])
    u0 = max(ecut0 - ec0, 0) / KT
    formula = eff_dos(lad, KT) * np.exp((ef0 - ec0) / KT) * erfc(np.sqrt(u0))
    assert abs(direct / formula - 1) < 1e-7
    assert abs(tail_density(ec0, ecut0, ef0, KT, eff_dos(lad, KT)) / direct - 1) < 1e-7

# --- Sampled Maxwellian momenta: cut on Ez against cut on total energy
mom = np.random.default_rng(1).standard_normal((2000000, 3))
ez = mom[:, 2]**2 / 2
etot = np.sum(mom**2, axis=1) / 2
for u0 in (0.3, 1.0, 2.5):
    f_z, f_tot = np.mean(ez > u0), np.mean(etot > u0)
    f_twice = np.mean((etot > u0) & (ez <= u0))
    extra = 2 * np.sqrt(u0 / np.pi) * np.exp(-u0)
    assert abs(f_z - erfc(np.sqrt(u0))) < 1.8e-3      # five standard errors
    assert abs(f_tot - erfc(np.sqrt(u0)) - extra) < 1.8e-3
    assert abs(f_twice - extra) < 1.8e-3
    if u0 == 1.0:
        print(f"u = 1: erfc factor {erfc(1.0):.4f}, sampled {f_z:.4f}")
        print(f"u = 1: double-counted part of total-energy cut {extra:.4f}, "
              f"sampled {f_twice:.4f}")

# --- Fermi-Dirac tail with EF above the local band edge
lad = LADDERS["D2"]
ef1, ecut1 = 0.05, 0.13
kc = np.sqrt(ecut1 * lad["mz"] / H)
kspan = 10 * np.sqrt(lad["mz"] * KT / (2 * H))
dos2 = lad["g"] * lad["md"] / (2 * np.pi * H)
fermi = dos2 * KT / np.pi * integral(
    lambda k: np.log1p(np.exp((ef1 - H * k * k / lad["mz"]) / KT)), kc, kc + kspan)
boltz = tail_density(0.0, ecut1, ef1, KT, eff_dos(lad, KT))
deg_err, deg_bound = 1 - fermi / boltz, np.exp((ef1 - ecut1) / KT) / 2
assert 0 < deg_err < deg_bound
print(f"degenerate test: EF-Ec = {ef1*1e3:.0f} meV, Ecut-EF = {(ecut1-ef1)*1e3:.0f} meV")
print(f"degenerate test: Boltzmann excess {deg_err*100:.3f} %, bound {deg_bound*100:.3f} %")

# --- Stable evaluation where the plain erfc underflows
reference = float(mp.exp(896) * mp.erfc(mp.sqrt(900)))
reference *= float(mp.exp(0))
assert erfc(np.sqrt(900.0)) == 0.0
assert abs(tail_density(0.0, 900.0, 896.0, 1.0, 1.0) / reference - 1) < 1e-10

# --- Harmonic well: depth integral against explicit sum over omitted levels
for s in (0.5, 1.0, 2.0):
    kt = 1 / s
    n_low = 3
    f = lambda z: tail_density(z * z / 2, float(n_low), 0.0, kt, np.sqrt(kt / (2 * np.pi)))
    zt = np.sqrt(2 * n_low)
    classical = 2 * (integral(f, 0, zt) + integral(f, zt, zt + 12 * np.sqrt(kt)))
    quantum = kt * np.sum(np.exp(-(np.arange(n_low, 400) + 0.5) / kt))
    # both sides carry the same in-plane factor; classical lacks the factor kt
    ratio = classical * kt / quantum
    assert abs(ratio / (2 * np.sinh(s / 2) / s) - 1) < 1e-6
    print(f"harmonic well, spacing/kT = {s:.1f}: supplement/true = {ratio:.5f}")

# --- Triangular well example
zeros, _, _, slopes = ai_zeros(200)
sums = dict(explicit=0.0, supplement=0.0, true=0.0, unfiltered=0.0, totalcut=0.0)
short_sum = 0.0
for name, lad in LADDERS.items():
    e0 = (H / lad["mz"] * F**2)**(1 / 3)
    levels = -zeros * e0
    lad["levels"], lad["e0"] = levels, e0
    for n in range(1, 5):
        count = integral(lambda z: np.sqrt(max(levels[n-1] - F * z, 0) * lad["mz"] / H),
                         0, levels[n-1] / F) / np.pi
        assert abs(count - (n - 0.25)) < 0.012
    mid = (levels[NEXP - 1] + levels[NEXP]) / 2
    lad["ecut"] = mid
    sheets = subband_sheet(levels, lad, KT)
    explicit, omitted = sheets[:NEXP].sum(), sheets[NEXP:].sum()
    supp = classical_sheet(lad, mid, KT)
    closed = dos_kt = lad["g"] * lad["md"] * KT / (2 * np.pi * H)
    closed = dos_kt * np.exp(EF / KT) / np.pi * (KT / e0)**1.5
    closed *= gamma(1.5) * gammaincc(1.5, mid / KT)
    assert abs(supp / closed - 1) < 1e-6
    cuts = [levels[NEXP - 1], e0 * (1.5 * np.pi * NEXP)**(2 / 3), mid, levels[NEXP]]
    errs = [classical_sheet(lad, c, KT) / omitted - 1 for c in cuts]
    assert abs(errs[2]) < 0.08
    assert all(abs(errs[2]) < abs(errs[j]) for j in (0, 1, 3))
    kt77 = KB * 77
    cold = classical_sheet(lad, mid, kt77) / subband_sheet(levels[NEXP:], lad, kt77).sum()
    print(f"{name}: levels 1-4 = " + ", ".join(f"{e*1e3:.2f}" for e in levels[:4]) + " meV")
    print(f"{name}: midpoint cutoff = {mid*1e3:.2f} meV, "
          f"gap/kT = {(levels[NEXP]-levels[NEXP-1])/KT:.3f}")
    print(f"{name}: explicit sheet density = {explicit*1e14:.4e} cm^-2")
    print(f"{name}: supplement = {supp*1e14:.4e}, true omitted = {omitted*1e14:.4e} cm^-2")
    print(f"{name}: supplement error, cut at last explicit level {errs[0]*100:+.2f} %")
    print(f"{name}: same, count-matched cut at {cuts[1]*1e3:.2f} meV {errs[1]*100:+.2f} %")
    print(f"{name}: same, midpoint {errs[2]*100:+.2f} %, "
          f"first omitted level {errs[3]*100:+.2f} %")
    print(f"{name}: midpoint supplement/true omitted at 77 K = {cold:.4f}")
    sums["explicit"] += explicit
    sums["supplement"] += supp
    sums["true"] += explicit + omitted
    sums["unfiltered"] += classical_sheet(lad, 0.0, KT)
    sums["totalcut"] += classical_sheet(lad, mid, KT, total_cut_density)
    short_sum += sheets[:100].sum()

true = sums["true"]
combined = sums["explicit"] + sums["supplement"]
err = {"explicit only": sums["explicit"] / true - 1,
       "explicit + erfc supplement": combined / true - 1,
       "explicit + total-energy cut": (sums["explicit"] + sums["totalcut"]) / true - 1,
       "explicit + unfiltered classical": (sums["explicit"] + sums["unfiltered"]) / true - 1}
best = abs(err["explicit + erfc supplement"])
assert best < 0.02
assert all(abs(v) > best for k, v in err.items() if k != "explicit + erfc supplement")
print(f"both ladders: full level sum = {true*1e14:.4e} cm^-2")
print(f"both ladders: explicit + supplement = {combined*1e14:.4e} cm^-2")
for label, value in err.items():
    print(f"error, {label}: {value*100:+.2f} %")
print(f"level-sum shift, 100 to 200 levels = {(true/short_sum-1)*100:.1e} %")
assert abs(true / short_sum - 1) < 1e-6

# --- Local density, its derivative and the quantum profile of omitted levels
lad = LADDERS["D2"]
nc, ecut = eff_dos(lad, KT), lad["ecut"]
zt = ecut / F
ec5 = F * 5
u5 = (ecut - ec5) / KT
n5 = tail_density(ec5, ecut, EF, KT, nc)
step = 1e-5
numeric = (tail_density(ec5 + step, ecut, EF, KT, nc)
           - tail_density(ec5 - step, ecut, EF, KT, nc)) / (2 * step)
analytic = nc / KT * np.exp((EF - ec5) / KT) * (
    np.exp(-u5) / np.sqrt(np.pi * u5) - erfc(np.sqrt(u5)))
assert numeric > 0 and abs(numeric / analytic - 1) < 1e-5
zgrid = np.linspace(0, 40, 8001)
peak = zgrid[np.argmax(tail_density(F * zgrid, ecut, EF, KT, nc))]
assert abs(peak - zt) < 0.01
print(f"D2 at 5 nm: Ec = {ec5*1e3:.1f} meV, u = {u5:.4f}, erfc factor = {erfc(np.sqrt(u5)):.5f}")
print(f"D2 at 5 nm: supplement = {n5*1e21:.4e} cm^-3, kT dln(n)/dEc = {numeric*KT/n5:.4f}")
print(f"D2: supplement peaks at turning depth = {zt:.3f} nm")
length = lad["e0"] / F
omitted_sheets = subband_sheet(lad["levels"], lad, KT)[NEXP:]
profile_ratio = {}
for z in (0.1, 1.0, 5.0, 12.0, 25.0):
    psi2 = airy(z / length + zeros[NEXP:])[0]**2 / (length * slopes[NEXP:]**2)
    exact_n = np.sum(omitted_sheets * psi2)
    profile_ratio[z] = exact_n / tail_density(F * z, ecut, EF, KT, nc)
assert profile_ratio[0.1] < 0.1 and abs(profile_ratio[25.0] - 1) < 0.03
print("D2 true omitted/supplement density: "
      + ", ".join(f"{z:g} nm {r:.3f}" for z, r in profile_ratio.items()))

# --- Largest neglected effects
width = EPS * F * 1e9 / (sc.e * NA * 1e6) * 1e9


def mesh_levels(mz, dz, curved):
    z = dz * np.arange(1, int(round(200 / dz)))
    hop = H / mz / dz**2
    pot = F * z * (1 - curved * z / (2 * width))
    return eigh_tridiagonal(2 * hop + pot, -hop * np.ones(len(z) - 1), eigvals_only=True)


linear = bent = bent_coarse = 0.0
for lad in LADDERS.values():
    lin = mesh_levels(lad["mz"], 0.1, 0)
    assert np.max(np.abs(lin[:4] - lad["levels"][:4])) < 1e-4
    linear += subband_sheet(lin, lad, KT).sum()
    bent += subband_sheet(mesh_levels(lad["mz"], 0.1, 1), lad, KT).sum()
    bent_coarse += subband_sheet(mesh_levels(lad["mz"], 0.2, 1), lad, KT).sum()
assert abs(linear / true - 1) < 0.01
print(f"acceptors {NA:.2e} cm^-3: depletion width {width:.1f} nm, bending {F*width/2:.3f} eV")
print(f"depletion curvature changes total density by {(bent/linear-1)*100:+.2f} %")
print(f"mesh check, 0.2 to 0.1 nm, shifts total density by {(bent/bent_coarse-1)*100:+.3f} %")
field_inv = true * 1e18 * sc.e / EPS / 1e8
print(f"field of inversion charge = {field_inv:.5f} MV/cm, {field_inv/(F*10)*100:.2f} % of field")
m_ox, barrier = 0.5, 3.1
kappa = np.sqrt(m_ox * barrier / H)
print(f"oxide model: barrier {barrier:.1f} eV, mass {m_ox:.1f} m0, decay length {1/kappa:.3f} nm")
for name, lad in LADDERS.items():
    shift = F * m_ox / (lad["mz"] * kappa)
    print(f"{name}: oxide penetration lowers levels by {shift*1e3:.3f} meV, "
          f"density {np.expm1(shift/KT)*100:+.2f} %")
alpha = 0.5
nonpar = 2 * alpha * (LADDERS["D2"]["ecut"] + 2 * KT)
print(f"nonparabolicity {alpha:.1f} /eV: D2 tail state density up by at most about {nonpar*100:.0f} %")
print(f"D2 degeneracy bound in example = {np.exp((EF-LADDERS['D2']['ecut'])/KT)/2*100:.1e} %")
print("finished without a failed check")
```

Output:

```
temperature 300 K, kT = 25.852 meV
surface field = 0.050 MV/cm, EF - surface band edge = -0.18 eV
explicit subbands per ladder = 3
D2: g = 2, mz = 0.916 m0, md = 0.1900 m0, Nc = 9.1265e+18 cm^-3
D4: g = 4, mz = 0.190 m0, md = 0.4172 m0, Nc = 1.8253e+19 cm^-3
u = 1: erfc factor 0.1573, sampled 0.1573
u = 1: double-counted part of total-energy cut 0.4151, sampled 0.4150
degenerate test: EF-Ec = 50 meV, Ecut-EF = 80 meV
degenerate test: Boltzmann excess 1.152 %, bound 2.265 %
harmonic well, spacing/kT = 0.5: supplement/true = 1.01045
harmonic well, spacing/kT = 1.0: supplement/true = 1.04219
harmonic well, spacing/kT = 2.0: supplement/true = 1.17520
D2: levels 1-4 = 23.69, 41.42, 55.93, 68.76 meV
D2: midpoint cutoff = 62.34 meV, gap/kT = 0.496
D2: explicit sheet density = 2.7824e+09 cm^-2
D2: supplement = 8.2728e+08, true omitted = 8.1600e+08 cm^-2
D2: supplement error, cut at last explicit level +24.94 %
D2: same, count-matched cut at 59.23 meV +12.24 %
D2: same, midpoint +1.38 %, first omitted level -17.97 %
D2: midpoint supplement/true omitted at 77 K = 1.1779
D4: levels 1-4 = 40.02, 69.96, 94.48, 116.15 meV
D4: midpoint cutoff = 105.32 meV, gap/kT = 0.838
D4: explicit sheet density = 5.2079e+09 cm^-2
D4: supplement = 3.8460e+08, true omitted = 3.7132e+08 cm^-2
D4: supplement error, cut at last explicit level +50.74 %
D4: same, count-matched cut at 100.06 meV +24.31 %
D4: same, midpoint +3.58 %, first omitted level -29.08 %
D4: midpoint supplement/true omitted at 77 K = 1.5324
both ladders: full level sum = 9.1777e+09 cm^-2
both ladders: explicit + supplement = 9.2022e+09 cm^-2
error, explicit only: -12.94 %
error, explicit + erfc supplement: +0.27 %
error, explicit + total-energy cut: +22.80 %
error, explicit + unfiltered classical: +133.06 %
level-sum shift, 100 to 200 levels = 1.3e-08 %
D2 at 5 nm: Ec = 25.0 meV, u = 1.4445, erfc factor = 0.08919
D2 at 5 nm: supplement = 2.9293e+14 cm^-3, kT dln(n)/dEc = 0.2415
D2: supplement peaks at turning depth = 12.469 nm
D2 true omitted/supplement density: 0.1 nm 0.040, 1 nm 1.841, 5 nm 0.562, 12 nm 1.143, 25 nm 1.005
acceptors 1.10e+16 cm^-3: depletion width 293.9 nm, bending 0.735 eV
depletion curvature changes total density by +2.72 %
mesh check, 0.2 to 0.1 nm, shifts total density by -0.080 %
field of inversion charge = 0.00142 MV/cm, 2.84 % of field
oxide model: barrier 3.1 eV, mass 0.5 m0, decay length 0.157 nm
D2: oxide penetration lowers levels by 0.428 meV, density +1.67 %
D4: oxide penetration lowers levels by 2.063 meV, density +8.31 %
nonparabolicity 0.5 /eV: D2 tail state density up by at most about 11 %
D2 degeneracy bound in example = 4.2e-03 %
finished without a failed check
```
